\section*{Choosing the hopping for a flat-topped three-level resonance}

\section*{Problem}

Three levels, 1, 2 and 3, all lie at energy zero. A real hopping $t\neq0$ joins 1 to 2 and 2 to 3. Level 1 is also coupled to a left lead and level 3 to an equal right lead. Electrons do not interact, and no scattering interrupts their motion.

The width $\Gamma$ is defined by an end level coupled to its lead alone: its occupation decays as $e^{-\Gamma\tau/\hbar}$, where $\tau$ is time, so its amplitude has the complex energy $-i\Gamma/2$. Its spectral line has full width $\Gamma$ at half height. The leads have bands much wider than $\Gamma$ and $t$, so $\Gamma$ does not depend on energy. The transmission $T(E)$ is the probability, per spin, that an electron arriving from the left at energy $E$ leaves on the right.

\begin{enumerate}
\item[(a)] Find $T(E)$ for any $t$.
\item[(b)] At fixed $\Gamma$, which $|t|$ makes the top at $E=0$ maximally flat, so that as many derivatives as possible vanish there? What is $T(E)$ then?
\item[(c)] Could unequal levels, hoppings or widths give a flatter top?
\item[(d)] For the answer to (b), find the area under $T(E)$ and the time an electron spends on the levels at $E=0$.
\item[(e)] Design a germanium structure with three wells that follows this law, and judge what would spoil it.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item Model each lead as a semi-infinite chain. Its end site can be eliminated, which leaves three equations for the level amplitudes.
\item Use $g=\Gamma/2$ and $x=E^2$. Study $1/T$: it is a polynomial, and a flat top of $T$ is a flat bottom of $1/T$.
\item For (c), look at the highest power of $E$ in $1/T$.
\item For (e), a double well gives $t$ through its splitting. An end well has a complex energy, whose real part matters as well as its imaginary part.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Transmission for any hopping}

Let neighbouring lead sites be joined by the hopping $-J$, with $J>0$. A wave $e^{ikn}$ then has energy $E=-2J\cos k$ and moves to the right for $0<k<\pi$, since $dE/dk=2J\sin k>0$. Let $v$ couple each end level to the nearest lead site.

On the left, sites $n\le0$ carry $\psi_n=e^{ikn}+re^{-ikn}$. The equation at $n=0$ is $E\psi_0=-J\psi_{-1}+va_1$, where $a_j$ is the amplitude on level $j$. The two waves, continued to $n=1$, obey $E\psi_0=-J(\psi_{-1}+\psi_1)$. Subtracting gives
\begin{equation}
-J(e^{ik}+re^{-ik})=va_1,\qquad
r=-e^{2ik}-\frac vJ e^{ik}a_1 .
\end{equation}
On the right, sites $n\ge0$ carry $se^{ikn}$. The same argument, continued to $n=-1$, gives $-Je^{-ik}s=va_3$, or $s=-(v/J)e^{ik}a_3$.

Now let $J$ grow with $v^2/J$ fixed. Then $k\to\pi/2$ and $e^{ik}\to i$, so
\begin{equation}
\psi_0=1+r=2-\frac{iv}{J}a_1,\qquad s=-\frac{iv}{J}a_3 .
\end{equation}
The level equations $Ea_1=ta_2+v(1+r)$, $Ea_2=t(a_1+a_3)$ and $Ea_3=ta_2+vs$ become
\begin{align}
(E+ig)a_1-ta_2&=2v,\\
Ea_2-t(a_1+a_3)&=0,\\
(E+ig)a_3-ta_2&=0,\qquad g=\frac{v^2}{J}.
\end{align}
Without hopping or an incoming wave, the first equation has the solution $E=-ig$. Comparison with the definition of the width gives $g=\Gamma/2$.

The outer equations give $a_1=(2v+ta_2)/(E+ig)$ and $a_3=ta_2/(E+ig)$. Inserting them in the middle one and multiplying by $E+ig$,
\begin{equation}
[E(E+ig)-2t^2]\,a_2=2vt .
\end{equation}
Therefore
\begin{equation}
a_3=\frac{2vt^2}{D},\qquad D=(E+ig)\,[E(E+ig)-2t^2].
\end{equation}
The leads are equal, so incoming and outgoing waves have the same speed and $T=|s|^2$. With $v^2/J=g$, we have $s=-2igt^2/D$ and
\begin{equation}
T=\frac{4g^2t^4}{|D|^2}.
\end{equation}

The two factors of $D$ have squared moduli $x+g^2$ and
\begin{equation}
(x-2t^2)^2+g^2x=x^2+(g^2-4t^2)x+4t^4 .
\end{equation}
Their product is
\begin{align}
|D|^2&=x^3+(g^2-4t^2)x^2+4t^4x\nonumber\\
&\quad+g^2x^2+g^2(g^2-4t^2)x+4g^2t^4\nonumber\\
&=x^3+2(g^2-2t^2)x^2+(g^2-2t^2)^2x+4g^2t^4\nonumber\\
&=x(x+g^2-2t^2)^2+4g^2t^4 .
\end{align}
Dividing by $4g^2t^4$,
\begin{equation}
\frac1T=1+\frac{E^2(E^2+g^2-2t^2)^2}{4g^2t^4}.
\label{general}
\end{equation}
At $E=0$ the transmission is one for every nonzero $t$. With aligned levels and equal hoppings, equal couplings to the two leads secure this height; the size of the hopping sets the shape of the curve.

\subsection*{(b) The flat top}

Near the centre, (\ref{general}) gives
\begin{equation}
T=1-\frac{(g^2-2t^2)^2}{4g^2t^4}E^2+O(E^4).
\end{equation}
The second derivative vanishes if and only if $2t^2=g^2$, so
\begin{equation}
|t|=\frac{g}{\sqrt2}=\frac{\Gamma}{2\sqrt2}\approx0.354\,\Gamma .
\end{equation}
The bracket in (\ref{general}) then reduces to $E^4$, and $4g^2t^4=g^6$. Hence
\begin{equation}
T(E)=\frac{1}{1+(2E/\Gamma)^6}.
\label{flat}
\end{equation}
One condition has removed both the $E^2$ and the $E^4$ terms, because the bracket is squared. The expansion starts as $1-(2E/\Gamma)^6$, so the first five derivatives vanish and the sixth does not.

The transmission is one half at $E=\pm\Gamma/2$, so the full width is again $\Gamma$. A single level with the same full width and equal leads has $T=1/[1+(2E/\Gamma)^2]$. At $E=\Gamma/4$ the chain transmits 0.985 and the single level 0.80; at $E=\Gamma$ the values are 0.015 and 0.20. The chain has both the flatter top and the steeper sides. If the symbol $\Gamma$ were used for the half width, the same result would read $|t|=\Gamma/\sqrt2$ and $T=1/[1+(E/\Gamma)^6]$.

\subsection*{(c) No three-level chain is flatter}

Let the levels be $\epsilon_j$, the hoppings $t_1,t_2$ and the end widths $\Gamma_1,\Gamma_3$. The elimination in (a) runs as before and gives
\begin{align}
T&=\frac{\Gamma_1\Gamma_3t_1^2t_2^2}{|D|^2},\\
D&=z_1(E-\epsilon_2)z_3-t_1^2z_3-t_2^2z_1,
\end{align}
with $z_j=E-\epsilon_j+i\Gamma_j/2$. Since $D$ begins with $E^3$, $1/T$ is a polynomial of degree six whose leading coefficient, $1/(\Gamma_1\Gamma_3t_1^2t_2^2)$, is not zero. Its sixth derivative is therefore a nonzero constant. If the first six derivatives of $T$ vanished at some energy, those of $1/T$ would vanish there too, a contradiction. Five vanishing derivatives are the most that a three-level chain with wide-band leads can have.

\subsection*{(d) Area and time}

With $u=2E/\Gamma$, the area is $(\Gamma/2)\int du/(1+u^6)$. The poles in the upper half plane are $u_j=e^{i\pi/6},\,i,\,e^{5i\pi/6}$, whose sum is $2i$. Since $u_j^6=-1$, each residue is $1/(6u_j^5)=-u_j/6$, and
\begin{equation}
\int_{-\infty}^{\infty}T\,dE=\frac\Gamma2\,2\pi i\left(-\frac{2i}{6}\right)=\frac{\pi\Gamma}{3}.
\label{area}
\end{equation}

At $E=0$ the amplitudes are $a_2=-v/t$, $a_3=iv/g$ and $a_1=-iv/g$. With $t^2=g^2/2$ the probability on the levels is $v^2(2/g^2+1/t^2)=4v^2/g^2$. The incoming flux is the speed $2J/\hbar$ times unit density. Their ratio is the mean time spent on the levels:
\begin{equation}
\tau_0=\frac{4v^2}{g^2}\,\frac{\hbar}{2J}=\frac{2\hbar}{g}=\frac{4\hbar}{\Gamma}.
\label{time}
\end{equation}

\subsection*{(e) A germanium energy filter}

\paragraph{Material.} Take three germanium wells between four SiGe barriers, grown along (001), with germanium on both sides. The lowest conduction valleys of germanium lie along the $\langle111\rangle$ axes. Rough masses are $m_l=1.6$ along a valley axis and $m_t=0.08$ across it, in free-electron masses. The growth direction makes an angle with $\cos^2\theta=1/3$ to every valley axis, so all four valleys share the mass
\begin{equation}
\frac1{m_z}=\frac{1}{3m_l}+\frac{2}{3m_t},\qquad m_z=0.117 .
\end{equation}
The barrier height is a rough $V=0.12$ eV. The mass is taken equal in all layers, and electrons arrive with a wave vector along the layers equal to that of the valley minimum. (Because the valley is tilted, they still have some velocity along the layers.) The four valleys form two pairs, and the valleys of a pair share the same wave vector along the layers. Sharp interfaces can mix them and split the levels. This is neglected here, so the design holds only if that splitting is small beside $\Gamma$. Only these four valleys are kept. SiGe barriers grown on germanium are stretched along the layers, which lowers their $\langle001\rangle$ valleys, and the design assumes that states in those valleys stay well above $E_0$.

\paragraph{Level and hopping.} Let $k=\sqrt{2m_zE}/\hbar$ in a well and $q=\sqrt{2m_z(V-E)}/\hbar$ in a barrier, with $m_z$ now in kilograms. In a well of width $w$ write $\psi=\cos(kx-\varphi)$. If $\psi'/\psi$ is $q$ at the left edge and $-\lambda$ at the right edge, then $k\tan\varphi=q$ and $k\tan(kw-\varphi)=\lambda$. For the lowest level,
\begin{equation}
kw=\arctan\frac qk+\arctan\frac\lambda k .
\label{well}
\end{equation}
For an isolated well $\lambda=q$. With $w=8$ nm, a numerical root search gives $E_0=24.6$ meV.

When two such wells are separated by an inner barrier $b=5$ nm, their lowest levels combine into one even and one odd state. In the barrier these are a hyperbolic cosine and sine about its middle, so $\lambda=q\tanh(qb/2)$ and $\lambda=q\coth(qb/2)$. Two levels joined by $t$ are split by $2|t|$. Half the computed splitting is $|t|=0.826$ meV, and the flat top requires
\begin{equation}
\Gamma=2\sqrt2\times0.826\ \mathrm{meV}=2.34\ \mathrm{meV}.
\end{equation}

\paragraph{End wells.} An end well faces a lead through an outer barrier of thickness $d$. In that barrier $\psi\propto e^{-qx}+\rho e^{qx}$, and at $x=d$ it must join an outgoing wave with $\psi'/\psi=ik$. This gives
\begin{equation}
\rho=e^{-2qd}\,\frac{q+ik}{q-ik},\qquad \lambda=q\,\frac{1-\rho}{1+\rho}.
\end{equation}
We demand that (\ref{well}) hold at the complex energy $E_0-i\Gamma/2$. Its right side divided by $k$ must then be a real width, which fixes $d=2.07$ nm; the width itself is 7.81 nm. The end wells are narrower than the central one because the lead lowers their level, and the narrower well raises it back. The whole stack is 37.8 nm thick.

\paragraph{Comparison with the wave equation.} The wave equation for all seven layers was solved by carrying $\psi$ and $\psi'$ from layer to layer, with no adjustment to (\ref{flat}):
\begin{center}
\begin{tabular}{ccc}
$(E-E_0)/\Gamma$ & wave equation & law (\ref{flat})\\
$-1$ & 0.009 & 0.015\\
$-0.5$ & 0.501 & 0.500\\
$-0.25$ & 0.999 & 0.985\\
$0$ & 0.993 & 1.000\\
$0.25$ & 0.966 & 0.985\\
$0.5$ & 0.542 & 0.500\\
$1$ & 0.028 & 0.015
\end{tabular}
\end{center}
The curve is slightly lopsided. A plausible cause, not isolated here, is that the widths, hoppings and level shifts vary with energy across the band. The largest difference in $T$ within $\Gamma$ of the centre is 0.058. When the inner barriers are made 7 and 9 nm thick and the outer layers are redesigned, $\Gamma$ falls to 0.79 and 0.27 meV, and the largest difference to 0.022 and 0.008. The three-level law thus improves as the resonance becomes narrow compared with $E_0$.

\paragraph{Sensitivity.} Use as a measure the lowest $T$ within $\Gamma/4$ of the original $E_0$. It is 0.985 for the law and 0.966 for the designed stack. Each change below is made alone, with all other settings held fixed.
\begin{itemize}
\item End wells left at 8 nm: 0.70. The level shift caused by the lead cannot be ignored.
\item Central well wider by one atomic layer, 0.14 nm: 0.62. Its level moves by 0.59 meV, a quarter of $\Gamma$.
\item Barrier mass 5\,\% larger: 0.77.
\item Masses $m_l=1.59$ and $m_t=0.0815$ in all layers, within the roughness of the inputs: 0.80. A redesign for these masses gives $E_0=24.3$ meV and $\Gamma=2.23$ meV, so the third digit of the design energies holds only for the stated inputs.
\item A bias of 1 mV, falling evenly over the stack: 0.92, found from the three-level model, whose value without bias is 0.985; the wave equation with the same linear drop gives 0.90. Well centres are 12.9 nm apart, so in the three-level model the end levels move by $\pm1\ \mathrm{meV}\times12.9/37.8=\pm0.34$ meV.
\end{itemize}

\paragraph{Temperature.} Let the electrons arrive as a beam with the single wave vector along the layers chosen above, their energies spread about $E_0$ with the weight $-\partial f/\partial E$, where $f$ is the Fermi function. The mean of (\ref{flat}) is 0.92 at 4 K, where $k_BT_{\rm th}=0.34$ meV. At 300 K it is 0.024. There the weight is nearly constant over the resonance and equals its peak value $1/(4k_BT_{\rm th})$, so (\ref{area}) gives $\pi\times2.34/(12\times25.9)=0.024$. This figure is rough, because the band edge of the leads lies only $E_0\approx0.95\,k_BT_{\rm th}$ below the level, and no electrons arrive with the energies below that edge which the weight includes. It also counts only the lowest resonance. At 300 K the weight reaches the next group of levels, some 60 to 80 meV above $E_0$, and energies above the barriers. With the same weight, the wave equation for the whole stack gives a mean of about 0.06, more than half of it from outside the intended window. The stack is therefore not a single-window filter at room temperature.

The stack selects only the energy of motion across the layers, not the total energy. An ordinary planar lead also sends in electrons with other wave vectors along the layers. At low temperature, with the Fermi level at $E_0$, a small bias drives a current carried by electrons at the Fermi level. Weighted by flux, their energies of motion across the layers are spread evenly from 0 to $E_0$, and only the lower half of the resonance is used. Their mean transmission is then about $\pi\Gamma/(6E_0)=0.05$, not 0.92. (For the whole incident flux of the Fermi sea, the weight falls linearly to zero at $E_0$ and the mean is only about 0.003.)

\paragraph{Charge.} By (\ref{time}) an electron at the centre stays for $\tau_0=1.13$ ps. A current density $j=100$ A/cm$^2$ carried at this energy stores $n=j\tau_0/e=7.0\times10^8$ electrons per cm$^2$. With a rough relative permittivity of 16, the energy $e^2n\ell/\varepsilon$ over one well spacing $\ell$ is 0.10 meV, small beside $\Gamma$. In proportion, about $1.6\times10^{10}$ cm$^{-2}$ would give a shift of order $\Gamma$. The design therefore applies to nearly empty wells, not to wells filled from the leads. Leads in equilibrium with their Fermi level at $E_0$ would put roughly 2 to $5\times10^{11}$ electrons per cm$^2$ in each well even at 4 K, which is too many. The thermal averages above thus describe a dilute incident beam with the stated spread of energies, not such leads. The next well level, 65 meV higher, is far outside the window and plays no part at 4 K, but it does at 300 K, as noted above.

\paragraph{The real case.} Wells near 10 nm and barriers near 0.1 eV are in the rough range of n-type Ge/SiGe quantum-well structures. The outer barrier, however, is thin: 2.07 nm is 14.6 atomic layers, so the design cannot be grown to the letter, and real interfaces are not perfectly sharp on this scale. With whole layers throughout (15 in each outer barrier, 55 in each end well, 35 in each inner barrier and 56 in the central well), the wave equation gives 0.95 for the measure used above; with 57 layers in the central well it gives 0.81. These values use a spacing of 0.1415 nm in all layers and depend on it: the first is 0.94 for 0.14145 nm, and a spacing of 0.139 nm in the barriers alone turns the two into 0.96 and 0.84. Scattering, treated in Variation 2 with an assumed time of 1 ps, lowers the coherent pass band more than the layer, mass and bias changes listed above; other assumed sizes could change this order.

\section*{Variation 1: hopping away from the flat value}

\emph{How does the curve change when $|t|$ is larger or smaller, with $\Gamma$ fixed?}

For larger $|t|$ put $a=2t^2-g^2>0$. The second term of (\ref{general}) is then proportional to $x(x-a)^2$. It vanishes at $x=0$ and $x=a$, so there are three peaks of height one, at $E=0$ and $E=\pm\sqrt a$. Its derivative, $(x-a)(3x-a)$, vanishes also at $x=a/3$, where $x(x-a)^2=4a^3/27$. The dips therefore lie at $E=\pm\sqrt{a/3}$, with
\begin{equation}
T_{\rm dip}=\frac{1}{1+a^3/(27g^2t^4)} .
\end{equation}
For $|t|$ 1.4 times the flat value, $t^2=0.245\,\Gamma^2$ and $a=0.24\,\Gamma^2$. The side peaks are at $\pm0.49\,\Gamma$ and the dips at $\pm0.28\,\Gamma$, where $T=0.967$. A small ripple thus buys a wider band. For $|t|\gg\Gamma$ the peaks approach $0$ and $\pm\sqrt2\,|t|$, the levels of the closed chain, and the dips deepen towards zero.

For smaller $|t|$ the bracket $E^2+g^2-2t^2$ is positive and grows with $|E|$, so there is one peak. At 0.7 times the flat value its full width is $0.58\,\Gamma$. For $|t|\ll\Gamma$ and $|E|\ll\Gamma$, (\ref{general}) becomes
\begin{equation}
T\simeq\frac{1}{1+g^2E^2/(4t^4)} ,
\end{equation}
a Lorentzian of full width $4t^2/g=8t^2/\Gamma$. The middle level now acts as a single resonance, which leaks through the broad end levels.

\section*{Variation 2: loss of coherence on the levels}

\emph{Let scattering remove electrons from the coherent wave on every level at the rate $\eta/\hbar$. What is left of the flat top at its centre?}

Each level energy gains $-i\eta/2$, which is the same as replacing $E$ by $E+i\eta/2$ in $D$. At $E=0$ and $2t^2=g^2$, with $y=\eta/\Gamma$, so that $\eta/2=yg$,
\begin{align}
D&=(iyg+ig)\,[iyg(iyg+ig)-g^2]\nonumber\\
&=-ig^3(1+y)(1+y+y^2),
\end{align}
and, since $4g^2t^4=g^6$,
\begin{equation}
T_{\rm coh}=\frac{1}{(1+y)^2(1+y+y^2)^2}.
\end{equation}
For small $y$ this is $1-4y=1-\eta\tau_0/\hbar$: the loss is the scattering rate times the time spent on the levels.

A rough scattering time of 1 ps, assumed for the germanium filter, gives $\eta=0.66$ meV and $y=0.66/2.34=0.28$. In the three-level model $T_{\rm coh}$ is then about 0.33 at the centre, and its lowest value within $\Gamma/4$ is 0.29. Scattered electrons may still reach the right lead, so this is the coherent part, not the whole current.

To keep $T_{\rm coh}=0.9$ one needs $y\approx0.026$. At the same scattering time this means $\Gamma\approx25$ meV, as large as $E_0$ itself, where a narrow-resonance design is no longer justified. For this stack, a longer scattering time is the consistent remedy.
